\section*{Conductivity of graphene limited by screened charged impurities}

\paragraph{Premises and conventions.} Carriers are massless Dirac fermions with $H=\hbar v\,\boldsymbol\sigma\cdot\mathbf k$ and fourfold spin and valley degeneracy. The two valleys are related by time reversal. The sheet is electron-doped to density $n$, at zero temperature. SI units are used, and $e>0$ is the elementary charge. Impurities of charge $+e$ or $-e$ lie at distance $d$ from the sheet, at random uncorrelated lateral positions, with total areal density $n_i$. A homogeneous isotropic dielectric of constant $\kappa$ fills the space on both sides. Screening is static, linear and of Thomas--Fermi form. Scattering is elastic, treated in the Born approximation, and conserves spin and valley. Transport follows the Boltzmann equation.

\paragraph{Result.} With
\begin{equation}
k_F=\sqrt{\pi n},\qquad r_s=\frac{e^2}{4\pi\varepsilon_0\kappa\hbar v},\qquad x=2r_s,\qquad a=4k_Fd,
\label{defs}
\end{equation}
the conductivity is
\begin{equation}
\sigma=\frac{2e^2}{h}\,\frac{n}{n_i}\,\frac{1}{G(x,a)},\qquad
G(x,a)=x^2\int_0^1\frac{u^2\sqrt{1-u^2}\;e^{-au}}{(u+x)^2}\,du .
\label{main}
\end{equation}
For charges in the plane of the sheet, $a=0$ and
\begin{equation}
G(x,0)=x^2\left[\frac{\pi}{4}+3x-\frac{3\pi x^2}{2}+x(3x^2-2)\,C(x)\right],
\label{closed}
\end{equation}
\begin{equation}
C(x)=\frac{\arccos(1/x)}{\sqrt{x^2-1}}\ (x>1),\qquad
C(x)=\frac{\operatorname{arcosh}(1/x)}{\sqrt{1-x^2}}\ (0<x<1),\qquad C(1)=1 .
\label{C}
\end{equation}
The mobility $\mu=\sigma/(ne)$ is independent of density for $d=0$ and increases with density for $d>0$.

\paragraph{Application.} Graphene encapsulated in hBN is modelled with the assumed values $\kappa=$ 4, $\hbar v=$ 0.66 eV\,nm and $n_i=$ 0.005 nm$^{-2}$. For $d=$ 10 nm and $n=$ 0.01 nm$^{-2}$ the model gives $\mu=$ 34.5 m$^2$/(V\,s). The problems below prove the formulas and then this value.

\subsection*{Problem 1. Density of states and screening wavevector}
Show that $k_F=\sqrt{\pi n}$, that the density of states at the Fermi energy is $D=2k_F/(\pi\hbar v)$, and that the Thomas--Fermi wavevector is
\begin{equation}
q_{TF}\equiv\frac{e^2D}{2\varepsilon_0\kappa}=4r_sk_F .
\label{qtf}
\end{equation}

\paragraph{Solution.} The conduction band has energy $E=\hbar vk$. Filling it up to $k_F$ with four states per wavevector gives
\begin{equation}
n=4\int_0^{k_F}\frac{2\pi k\,dk}{(2\pi)^2}=\frac{k_F^2}{\pi}.
\end{equation}
In terms of the Fermi energy $E_F=\hbar vk_F$ this is $n=E_F^2/(\pi\hbar^2v^2)$. Differentiation yields
\begin{equation}
D=\frac{dn}{dE_F}=\frac{2E_F}{\pi\hbar^2v^2}=\frac{2k_F}{\pi\hbar v}.
\end{equation}
The definition of $r_s$ in \eqref{defs} gives $e^2/(2\varepsilon_0\kappa)=2\pi r_s\hbar v$. Multiplying this by $D$ gives \eqref{qtf}. The ratio $q_{TF}/k_F=4r_s$ does not contain the density.

\subsection*{Problem 2. Screened potential of a remote charge}
Show that one impurity gives a carrier in the sheet a potential energy whose two-dimensional Fourier component has magnitude
\begin{equation}
|U(q)|=\frac{e^2}{2\varepsilon_0\kappa}\,\frac{e^{-qd}}{q+q_{TF}} .
\label{U}
\end{equation}

\paragraph{Solution.} Put the sheet at $z=0$ and a charge $+e$ at $z=d$ above the lateral origin. After a Fourier transform in the lateral coordinates, Poisson's equation for the unscreened potential reads
\begin{equation}
\left(\frac{\partial^2}{\partial z^2}-q^2\right)\phi(q,z)=-\frac{e}{\varepsilon_0\kappa}\,\delta(z-d).
\end{equation}
The solution that decays on both sides is $\phi=B\,e^{-q|z-d|}$. Its slope jumps by $-2qB$ at $z=d$, and the equation requires a jump of $-e/(\varepsilon_0\kappa)$. Hence $B=e/(2\varepsilon_0\kappa q)$. In the sheet the unscreened potential energy $U_0$ of an electron therefore has magnitude $e^2e^{-qd}/(2\varepsilon_0\kappa q)$. Reversing the charge of the impurity reverses the sign of $U_0$ and keeps its magnitude.

In Thomas--Fermi response the total potential energy $U$ changes the electron density by $\delta n=-DU$. These electrons lie in the sheet, so their own contribution to the potential energy is $e^2\delta n/(2\varepsilon_0\kappa q)$, without an exponential. Self-consistency requires
\begin{equation}
U=U_0-\frac{e^2D}{2\varepsilon_0\kappa q}\,U=U_0-\frac{q_{TF}}{q}\,U .
\end{equation}
Thus $U=U_0\,q/(q+q_{TF})$, which is \eqref{U}.

\subsection*{Problem 3. Transport scattering rate}
Show that a carrier at the Fermi energy has the transport rate
\begin{equation}
\frac1\tau=\frac{\pi n_iv}{k_F}\,G(x,a).
\label{rate}
\end{equation}

\paragraph{Solution.} The conduction-band spinor for direction $\varphi$ is $(1,e^{i\varphi})^T/\sqrt2$. For a scattering angle $\theta$ the squared overlap of initial and final spinors is
\begin{equation}
\left|\frac{1+e^{i\theta}}{2}\right|^2=\frac{1+\cos\theta}{2}=\cos^2\frac\theta2 .
\label{overlap}
\end{equation}
Time reversal gives the same squared overlap in the other valley.

Let $A$ be the sheet area. One impurity contributes a matrix element of magnitude $|U(q)|\cos(\theta/2)/A$ for $0\le\theta\le\pi$. The phases of different impurities are uncorrelated, so for $q\neq0$ the cross terms average to zero, and the squared matrix elements of the $n_iA$ impurities add. The golden rule then gives the rate
\begin{equation}
W=\frac{2\pi}{\hbar}\,\frac{n_i}{A}\,|U(q)|^2\cos^2\frac\theta2\;\delta(\hbar vk'-\hbar vk_F).
\end{equation}
The transport rate is the sum of $W(1-\cos\theta)$ over final states; Problem 4 shows that this weight is the one required. The sum becomes $A\int d^2k'/(2\pi)^2$, and the radial integral over the delta function gives $k_F/(\hbar v)$. Therefore
\begin{equation}
\frac1\tau=\frac{n_ik_F}{2\pi\hbar^2v}\int_0^{2\pi}|U(q)|^2\cos^2\frac\theta2\,(1-\cos\theta)\,d\theta .
\label{angular}
\end{equation}

Elastic scattering on the Fermi circle has $q=2k_Fu$ with $u=\sin(\theta/2)$. The angular factor equals $2u^2(1-u^2)$. The two halves of the angular range contribute equally, and on the first half $d\theta=2\,du/\sqrt{1-u^2}$. This turns the integral in \eqref{angular} into
\begin{equation}
8\int_0^1u^2\sqrt{1-u^2}\;|U(2k_Fu)|^2\,du .
\end{equation}
Since $q+q_{TF}=2k_F(u+x)$ and $e^2/(2\varepsilon_0\kappa)=\pi x\hbar v$, equation \eqref{U} becomes
\begin{equation}
|U(2k_Fu)|=\frac{\pi x\hbar v}{2k_F}\,\frac{e^{-au/2}}{u+x}.
\end{equation}
Squaring and inserting this gives
\begin{equation}
\frac1\tau=\frac{n_ik_F}{2\pi\hbar^2v}\cdot8\cdot\frac{\pi^2x^2\hbar^2v^2}{4k_F^2}
\int_0^1\frac{u^2\sqrt{1-u^2}\,e^{-au}}{(u+x)^2}\,du .
\end{equation}
The prefactor reduces to $\pi n_ivx^2/k_F$, which proves \eqref{rate}.

\subsection*{Problem 4. From the rate to the conductivity}
Show that $\sigma=(2e^2/h)\,k_Fv\tau$ and deduce \eqref{main}.

\paragraph{Solution.} Apply a uniform field $\mathcal E$ along the direction $\varphi=0$. The force on an electron is $-e\mathcal E$. To first order in the field, the stationary Boltzmann equation for $f=f_0+\delta f$ is
\begin{equation}
-e\mathcal E\,v\cos\varphi\,\frac{\partial f_0}{\partial E}=\sum_{\mathbf k'}W\,(\delta f'-\delta f).
\end{equation}
Try $\delta f=g(E)\cos\varphi$. The final direction is $\varphi+\theta$, and $\cos(\varphi+\theta)=\cos\varphi\cos\theta-\sin\varphi\sin\theta$. The sine term cancels in the sum because $W$ is even in $\theta$. The right-hand side is therefore $-\delta f\sum W(1-\cos\theta)=-\delta f/\tau$, which confirms the weight used in Problem 3. It follows that
\begin{equation}
\delta f=e\mathcal E v\tau\cos\varphi\,\frac{\partial f_0}{\partial E}.
\end{equation}
At zero temperature $-\partial f_0/\partial E=\delta(E-E_F)$. The current density is the sum of $-ev\cos\varphi\,\delta f$ over all states per area. The angular average of $\cos^2\varphi$ is $1/2$, so
\begin{equation}
\sigma=\frac{e^2v^2\tau D}{2}=\frac{e^2k_Fv\tau}{\pi\hbar}=\frac{2e^2}{h}\,k_Fv\tau .
\end{equation}
Equation \eqref{rate} gives $k_Fv\tau=k_F^2/(\pi n_iG)=n/(n_iG)$. Substitution proves \eqref{main}.

\subsection*{Problem 5. Charges in the plane}
For $d=0$, prove \eqref{closed}, show that the mobility is independent of density, and evaluate $\sigma$ at $r_s=$ 0.8.

\paragraph{Solution.} Write $u=(u+x)-x$ in the numerator to obtain
\begin{equation}
\frac{u^2}{(u+x)^2}=1-\frac{2x}{u+x}+\frac{x^2}{(u+x)^2}.
\end{equation}
Define $P(x)=\int_0^1\sqrt{1-u^2}\,du/(u+x)$. Since $\int_0^1\sqrt{1-u^2}\,du=\pi/4$,
\begin{equation}
\frac{G(x,0)}{x^2}=\frac\pi4-2xP(x)-x^2P'(x).
\label{GP}
\end{equation}

To find $P$, use $1-u^2=(1-x^2)+(x-u)(x+u)$. Then
\begin{equation}
P=(1-x^2)\,C+\int_0^1\frac{x-u}{\sqrt{1-u^2}}\,du=(1-x^2)\,C+\frac{\pi x}{2}-1 ,
\end{equation}
where
\begin{equation}
C=\int_0^1\frac{du}{(u+x)\sqrt{1-u^2}}=\int_0^{\pi/2}\frac{d\varphi}{x+\cos\varphi}
=\int_0^1\frac{2\,dt}{(x+1)+(x-1)t^2},
\end{equation}
with $u=\cos\varphi$ and $t=\tan(\varphi/2)$. For $x>1$ the last integral is $2\arctan(s)/\sqrt{x^2-1}$ with $s^2=(x-1)/(x+1)$. Because $\cos(2\arctan s)=(1-s^2)/(1+s^2)=1/x$, this is the first form in \eqref{C}. For $x<1$ the same steps with hyperbolic functions give the second form, and at $x=1$ the integral equals 1.

Differentiating the explicit forms of $C$ gives $(1-x^2)C'=xC-1/x$. Hence
\begin{equation}
-P'=2xC-(1-x^2)C'-\frac\pi2=xC+\frac1x-\frac\pi2 .
\end{equation}
At $x=1$ this holds by continuity. Inserting $P$ and $P'$ in \eqref{GP}, the terms without $C$ sum to $\pi/4+3x-3\pi x^2/2$. The coefficient of $C$ is $-2x(1-x^2)+x^3=x(3x^2-2)$. This proves \eqref{closed}.

The mobility for $d=0$ is
\begin{equation}
\mu=\frac{2e}{h}\,\frac{1}{n_i\,G(2r_s,0)} .
\label{mu}
\end{equation}
Neither $r_s$ nor $n_i$ depends on $n$, so $\mu$ does not depend on $n$ and $\sigma$ is proportional to $n$. At $r_s=$ 0.8 the argument is $x=$ 1.6, and \eqref{closed} gives $G=$ 0.0992. The conductivity is then 20.2 times $(e^2/h)(n/n_i)$.

\subsection*{Problem 6. Density dependence for remote charges}
For $d>0$ let $\beta=d\ln\sigma/d\ln n$ at fixed $d$, $n_i$ and $r_s$. Show that $1<\beta<5/2$, that $\beta\to5/2$ for $a\to\infty$, and that
\begin{equation}
\sigma>\frac{e^2}{h}\,\frac{n}{n_i}\,(4k_Fd)^3 .
\label{bound}
\end{equation}

\paragraph{Solution.} Define the integrals
\begin{equation}
J_m=\int_0^1\frac{u^{2+m}\sqrt{1-u^2}\;e^{-au}}{(u+x)^2}\,du .
\end{equation}
Then $G=x^2J_0$ and $\partial G/\partial a=-x^2J_1$. Since $a$ is proportional to $n^{1/2}$,
\begin{equation}
\beta=1-\frac12\,\frac{\partial\ln G}{\partial\ln a}=1+\frac a2\,\frac{J_1}{J_0}.
\label{beta}
\end{equation}
Both integrals are positive, so $\beta>1$. The mobility varies locally as $n^{\beta-1}$ and therefore increases with density.

Substitute $t=au$ and define $w(t)=x^2\sqrt{1-t^2/a^2}/(x+t/a)^2$ for $t\le a$, with $w=0$ for $t>a$. This gives
\begin{equation}
a^3G=\int_0^\infty t^2e^{-t}\,w(t)\,dt,\qquad
\frac{aJ_1}{J_0}=\frac{\int_0^\infty t^3e^{-t}w\,dt}{\int_0^\infty t^2e^{-t}w\,dt}.
\label{scaled}
\end{equation}
For $t>0$ the function satisfies $w<1$, so $a^3G<\int_0^\infty t^2e^{-t}dt=2$. With \eqref{main} this is \eqref{bound}.

Next, $\int_0^\infty(t-3)t^2e^{-t}dt=0$. Subtracting the constant $w(3)$ therefore leaves the following integral unchanged:
\begin{equation}
\int_0^\infty(t-3)\,t^2e^{-t}w(t)\,dt=\int_0^\infty(t-3)\,[w(t)-w(3)]\,t^2e^{-t}dt<0 .
\end{equation}
The inequality holds because $w$ never increases and is not constant. Hence $aJ_1/J_0<3$ and $\beta<5/2$. For $a\to\infty$ at fixed $x$, $w\to1$ at every $t$, and dominated convergence gives $a^3G\to2$ and $aJ_1/J_0\to3$. This proves $\beta\to5/2$.

\subsection*{Problem 7. Graphene encapsulated in hBN}
Charges lie at $d=$ 10 nm from the sheet. Use the assumed $\kappa$, $\hbar v$ and $n_i$ of the application above. Find $\sigma$ and $\mu$ at the densities $n=$ 0.005, 0.01 and 0.02 nm$^{-2}$, and compare $\mu$ with its value for the same charges in the plane.

\paragraph{Solution.} The definitions \eqref{defs} give $r_s=$ 0.545 and $x=$ 1.09. Numerical integration of $G(x,a)$ in \eqref{main} gives the table, with $\mu=2e/(hn_iG)$.

\begin{center}
\begin{tabular}{cccccc}
$n$ (nm$^{-2}$) & $k_F$ (nm$^{-1}$) & $a$ & $1/G$ & $\sigma h/e^2$ & $\mu$ (m$^2$/(V\,s))\\ \hline
0.005 & 0.125 & 5.01 & 168 & 336 & 16.3\\
0.01 & 0.177 & 7.09 & 356 & 1430 & 34.5\\
0.02 & 0.251 & 10.0 & 827 & 6620 & 80.0
\end{tabular}
\end{center}

At $n=$ 0.01 nm$^{-2}$ the bound \eqref{bound} requires $\sigma h/e^2$ to exceed 713, which the table satisfies. Equation \eqref{beta} gives the local exponent $\beta=$ 2.16, so the mobility there varies locally as $n$ to the power 1.16.

For the same charges at $d=0$, equations \eqref{closed} and \eqref{mu} give $\mu=$ 1.24 m$^2$/(V\,s) at all three densities. Moving the charges from the plane to $d=$ 10 nm thus raises the model's mobility at $n=$ 0.01 nm$^{-2}$ by a factor of 27.7. The factor grows with density, because the mobility for $d=0$ stays fixed while the mobility for $d>0$ increases.